# One Peak near 30.5 Degrees Does Not Identify Polar Hafnia

## A film with no polar material in it

Take a hafnia-zirconia film that is entirely tetragonal, with space group P4$_2$/nmc. Its primitive cell has $a=0.356$ nm and $c=0.513$ nm, rough typical values. In fractional coordinates the metal atoms sit at $(0,0,0)$ and $(\tfrac12,\tfrac12,\tfrac12)$. The oxygen atoms sit at $(0,\tfrac12,z)$, $(0,\tfrac12,z+\tfrac12)$, $(\tfrac12,0,-z)$ and $(\tfrac12,0,\tfrac12-z)$, with $z=0.20$.

The operation $\mathbf r\to(\tfrac12,\tfrac12,\tfrac12)-\mathbf r$ exchanges the two metals. It also takes the first oxygen to the fourth and the second to the third. The crystal therefore has an inversion centre. A spontaneous polarization would change sign under this operation while the crystal stayed the same, so it must vanish.

Where does this film diffract? For perpendicular axes, the planes $(hkl)$ satisfy $hx/a+ky/b+lz/c=\text{integer}$, with $x,y,z$ here as lengths. Their normal vector is $\mathbf g=(h/a,k/b,l/c)$ and neighbouring planes are $d=1/|\mathbf g|$ apart. Waves reflected from neighbouring planes have path difference $2d\sin\theta$, so in first order

$$
\frac1{d^2}=\frac{h^2}{a^2}+\frac{k^2}{b^2}+\frac{l^2}{c^2},\qquad \lambda=2d\sin\theta .
$$

With Cu K$\alpha_1$ radiation, $\lambda=0.15406$ nm, the tetragonal 101 line has

$$
d_t=\left(\frac1{0.356^2}+\frac1{0.513^2}\right)^{-1/2}\text{nm}=0.29247\ \text{nm},
\qquad 2\theta_t=30.541^\circ .
$$

A film without any polar phase thus has a peak near 30.5 degrees. That already refutes the inference from peak to polarity, provided that the line is strong. It is: for $(101)$ the two metals have phases $0$ and $2\pi$ and add fully. The oxygens cancel in pairs, because the members of each pair differ by half a cell along $c$.

## The polar phase beside it

The polar orthorhombic phase, Pca2$_1$, has $a=0.524$, $b=0.501$ and $c=0.505$ nm in the same rough sense. Each site $(x,y,z)$ is repeated at $(-x,-y,z+\tfrac12)$, $(x+\tfrac12,-y,z)$ and $(\tfrac12-x,y,z+\tfrac12)$. None of these operations reverses $z$, so symmetry permits a polarization along $c$. Its 111 line has

$$
d_o=\left(\frac1{0.524^2}+\frac1{0.501^2}+\frac1{0.505^2}\right)^{-1/2}\text{nm}=0.29428\ \text{nm},
\qquad 2\theta_o=30.349^\circ .
$$

The splitting is $\Delta=2\theta_t-2\theta_o=0.192^\circ$ for these cells. It is a small difference and is sensitive to them: rounding of the edges to 0.001 nm alone allows $0.12^\circ$ to $0.26^\circ$, a tetragonal cell with $a=0.354$, $c=0.510$ nm gives $0.37^\circ$, and one with $a=0.358$, $c=0.517$ nm gives nearly zero.

Both lines matter in a mixture only if their strengths are comparable. Let $F=\sum_j f_j e^{2\pi i(hx_j+ky_j+lz_j)}$ be the amplitude of one cell of volume $V$. A crystal of $N$ cells scatters with peak intensity $N^2|F|^2$ over a reciprocal-space volume proportional to $1/(NV)$. The integrated intensity is proportional to $N|F|^2/V$, or to $|F|^2/V^2$ per unit crystal volume, because $N$ is the crystal volume divided by $V$. A powder multiplies this by the number $m$ of equivalent plane normals.

For a like comparison, describe the tetragonal crystal by a doubled cell whose basal axes are the diagonals of the primitive one. Its 101 line then becomes 111, and $m=8$ for both phases. Let each atom scatter as its electron number: 8 for oxygen and 56 for the average of Hf and Zr. I use rounded orthorhombic sites: metal $(0.03,0.27,0.25)$ and oxygen $(0.36,0.07,0.11)$ and $(0.23,0.54,0)$. The four metal phases for 111, divided by $2\pi$ and up to integers, are $0.55$, $0.45$, $0.51$ and $0.49$. The metals therefore add almost fully here too. With the oxygens included, the orthorhombic line has 0.869 times the tetragonal strength per volume.

## Why 10 nm crystallites merge the lines

Consider $N$ planes of spacing $d$. The phase step between neighbouring planes is $\varphi=4\pi d\sin\theta/\lambda$. Summing the geometric series gives

$$
\left|\sum_{n=0}^{N-1}e^{in\varphi}\right|^2=\frac{\sin^2(N\varphi/2)}{\sin^2(\varphi/2)}
\approx N^2\frac{\sin^2 s}{s^2},\qquad s=\frac{N\epsilon}{2},
$$

where $\epsilon$ is the small departure of $\varphi$ from $2\pi$. Differentiating $\varphi$ gives $\epsilon=(2\pi d\cos\theta/\lambda)\,\delta(2\theta)$, since $\delta\theta=\tfrac12\delta(2\theta)$. With $L=Nd$,

$$
s=\frac{\pi L\cos\theta}{\lambda}\,\delta(2\theta).
$$

Let $s_h$ be the positive solution of $\sin^2 s/s^2=\tfrac12$ nearest the centre. The full width at half maximum is then

$$
\beta=\frac{K\lambda}{L\cos\theta},\qquad K=\frac{2s_h}{\pi}=0.886 .
$$

For $L=10$ nm and $\theta$ midway between the two Bragg angles,

$$
\beta=\frac{0.886\times0.15406}{10\cos\theta}\ \text{rad}=0.810^\circ,
\qquad \frac{\Delta}{\beta}=0.237 .
$$

The lines are about a quarter of a width apart.

The merging can be tested without Bragg's law or this width formula. Two atoms a distance $r$ apart contribute $e^{i\mathbf q\cdot\mathbf r}$ with $q=4\pi\sin\theta/\lambda$. Averaged over all orientations, with $\mu$ the cosine of the angle between $\mathbf q$ and $\mathbf r$, this is

$$
\frac12\int_{-1}^{1}e^{iqr\mu}\,d\mu=\frac{\sin qr}{qr}.
$$

The powder pattern of a finite crystal is therefore $\sum_{ij}f_if_j\sin(qr_{ij})/(qr_{ij})$, times the polarization factor $(1+\cos^22\theta)/2$ for an unpolarized beam.

Blocks of 20 doubled or orthorhombic cells per edge are 10.20 nm (orthorhombic) and 10.13 nm (tetragonal) wide, measured by the cube root of their volume. This sum puts their peaks at $30.349^\circ$ and $30.537^\circ$, with widths $0.769^\circ$ and $0.773^\circ$. Mixtures of the two patterns, from 5 to 95 % by volume in steps of 5 %, each showed one maximum between 29 and 32 degrees, counting only maxima above 30 % of the peak height. The equal-volume mixture peaks at $30.448^\circ$.

Can the shape betray the mixture? I fitted this noise-free mixed pattern between 29 and 32 degrees with the pattern of one phase alone, allowing a scale, a shift, a stretch and a constant background.

- The orthorhombic pattern alone leaves a largest misfit of 0.28 % of the peak height. It needs an apparent lattice strain of $-0.32$ % and an apparent size of 9.6 nm.
- The tetragonal pattern alone leaves 0.27 %. It needs a strain of $+0.28$ % and again a size of 9.6 nm.

In a channel with $n$ counts the relative counting noise is $1/\sqrt n$. It falls to 0.28 % at about $1.3\times10^5$ counts. Combining all channels lowers that requirement by more than a factor of ten when the background is low and the single-phase fit is compared with a specified mixture; a plain goodness-of-fit test gains less. Either gain is available only if the true line shape and background are known to a fraction of a percent. That knowledge, rather than the counting time, is the main obstacle. Within this model, then, a wholly polar film, a wholly nonpolar film and an equal mixture describe the peak equally well to about 0.3 % of its height, as long as strain and crystallite size are not known independently. The figure depends on the line shape and the splitting: the same fit leaves about 0.1 % for Gaussian lines and 0.8 to 1 % for Lorentzian or plane-stack lines, and 0.8 to 3.6 % if the splitting is doubled.

## The general statement

**Statement.** Let two differentiable line profiles $f_1,f_2$ have centres $x_1<x_2$. Let each rise up to its centre, fall after it, and be strictly concave within a distance $u_1$ or $u_2$ of it. If $\Delta=x_2-x_1$ does not exceed the smaller of $u_1$ and $u_2$, then $S=A_1f_1+A_2f_2$ has one maximum for any positive $A_1,A_2$, and it lies between the centres.

**Proof.** To the left of $x_1$ both terms rise, and to the right of $x_2$ both fall, so no maximum lies there. Between the centres both terms are strictly concave, so $S'$ decreases strictly. At the ends

$$
S'(x_1)=A_2f_2'(x_1)>0,\qquad S'(x_2)=A_1f_1'(x_2)<0,
$$

because each profile has zero slope at its own centre. Hence $S'$ passes through zero once, from positive to negative. This is the single maximum. $\square$

The widths need not be equal, and the amplitudes are free. Texture, which changes the relative strengths of the lines, cannot undo the merging while the condition holds. The plane-stack profile $\sin^2s/s^2$ has weak side lobes and so does not fall steadily; for it the proof covers the interval between the centres.

The distance $u$ is where the second derivative vanishes. For the Gaussian $f=e^{-4\ln2\,x^2/\beta^2}$,

$$
f''=\frac{8\ln2}{\beta^2}\left(\frac{8\ln2\,x^2}{\beta^2}-1\right)f
\quad\Rightarrow\quad u=\frac{\beta}{\sqrt{8\ln2}}=0.425\,\beta .
$$

For the Lorentzian $f=1/(1+t^2)$ with $t=2x/\beta$,

$$
\frac{df}{dt}=-\frac{2t}{(1+t^2)^2},\qquad
\frac{d^2f}{dt^2}=\frac{6t^2-2}{(1+t^2)^3}
\quad\Rightarrow\quad u=\frac{\beta}{2\sqrt3}=0.289\,\beta .
$$

For the plane stack, two differentiations of $\sin^2s/s^2$ and multiplication by $s^4$ give

$$
2s^2\cos2s-4s\sin2s+6\sin^2s=0,
$$

whose first positive root corresponds to $u=0.468\,\beta$.

The example has $\Delta=0.237\,\beta$, below all three values. Writing $u=\kappa\beta$ and inserting the width formula turns $\Delta\le u$ into a condition on size:

$$
L\le\frac{\kappa K\lambda}{\Delta\cos\theta}.
$$

With the same $K$ for all shapes, one maximum (side lobes aside) is guaranteed at every phase fraction up to 12.2 nm for Lorentzian lines, 17.9 nm for Gaussian lines and 19.8 nm for plane stacks. These are sufficient conditions: a larger crystallite may still give one peak. The sizes scale as $1/\Delta$, so the rounding of the cell edges alone moves the Lorentzian value between about 9 and 19 nm.

## When two maxima can appear

For two equal, symmetric profiles, put the origin midway: $S(x)=f(x+\Delta/2)+f(x-\Delta/2)$. By symmetry $S'(0)=0$, and since $f''$ is even,

$$
S''(0)=2f''(\Delta/2).
$$

The midpoint is a maximum while $\Delta<2u$. It becomes a minimum, with a maximum on each side, when $\Delta$ passes $2u$. A numerical search for the separation at which the second maximum appears agreed with $2u$ within 1 % for all three shapes.

For the present splitting, equal lines separate above 24.4 nm (Lorentzian), 35.9 nm (Gaussian) or 39.5 nm (plane stack). These sizes assume no other broadening. The splitting matters as much as the size: if other cell parameters doubled $\Delta$ at 10 nm, then $\Delta/\beta$ would be 0.474 and the guarantee for every fraction would lapse. Equal lines would still merge, since 0.474 is below $2u/\beta$ for each shape.

## Why the exact position does not rescue the inference

Near the top, approximate each line by $h_i[1-C(x-x_i)^2]$, with a common $C$ because the widths are nearly equal. Setting the derivative of the sum to zero gives

$$
\sum_i h_i(x-x_i)=0\quad\Rightarrow\quad x=\frac{h_1x_1+h_2x_2}{h_1+h_2}.
$$

For equal volumes the weights are 0.869 and 1, so $x=(0.869\times30.349^\circ+30.541^\circ)/1.869=30.45^\circ$, as the distance sum found. The position would therefore measure the phase fraction if nothing else moved it. Two effects of the right size do.

**Strain.** Let the film be elastically isotropic, with equal in-plane stresses $\sigma$ and a free surface. Hooke's law gives $\varepsilon_\parallel=(1-\nu)\sigma/E$ in the plane and $\varepsilon_\perp=-2\nu\sigma/E$ along the normal, so $\varepsilon_\perp=-2\nu\varepsilon_\parallel/(1-\nu)$. Planes whose normal is tilted by $\psi$ from the film normal have

$$
\varepsilon(\psi)=\varepsilon_\parallel\sin^2\psi+\varepsilon_\perp\cos^2\psi
=\varepsilon_\parallel\left[\frac{1+\nu}{1-\nu}\sin^2\psi-\frac{2\nu}{1-\nu}\right].
$$

The last form uses $\cos^2\psi=1-\sin^2\psi$. At a fixed grazing incidence $\alpha=0.50^\circ$, the tilt is $\psi=\theta_o-\alpha=14.67^\circ$. To place the orthorhombic line on the unstrained tetragonal one, its spacing must change by $d_t/d_o-1=-0.614$ %. With $\nu=0.30$ and $E=200$ GPa, round values,

$$
\varepsilon_\parallel=\frac{-0.614\,\%}{1.857\sin^2(14.67^\circ)-0.857}=0.83\,\%,\qquad
\sigma=\frac{E\varepsilon_\parallel}{1-\nu}=2.4\ \text{GPa}.
$$

The positive sign means tension: the film is stretched in its plane, and the planes nearly parallel to its surface move closer together.

**Refraction.** These X-rays, with photons of about 8 keV, drive most of the film's electrons well above their binding frequencies. The innermost electrons of Hf and Zr are bound more tightly than that; counting them as free too makes the following estimate somewhat too large. A free electron in a field $\mathcal E$ of angular frequency $\omega$ has displacement $e\mathcal E/(m_e\omega^2)$ for charge $-e$. With $n_e$ electrons per volume, the relative permittivity is $1-n_ee^2/(\varepsilon_0m_e\omega^2)$. Its square root is $1-\delta$, with

$$
\delta=\frac{n_ee^2}{2\varepsilon_0m_e\omega^2}=\frac{r_e\lambda^2n_e}{2\pi}=2.31\times10^{-5},
\qquad r_e=\frac{e^2}{4\pi\varepsilon_0m_ec^2}.
$$

Here $n_e$ is 288 electrons per orthorhombic cell. Snell's law for angles measured from the surface, $\cos\alpha=(1-\delta)\cos\alpha'$, becomes $\alpha'^2=\alpha^2-2\delta$ at small angles. Inside the film the beam runs at $\alpha'$, while the instrument counts from $\alpha$. Neglecting the small refraction at the steep exit, the reading is too high by

$$
\alpha-\sqrt{\alpha^2-2\delta}=0.187^\circ .
$$

Allowing for the bound electrons lowers this to about $0.18^\circ$. An uncorrected orthorhombic line thus appears near $30.5^\circ$, at the tabulated position of the tetragonal line. A tetragonal line is shifted by nearly the same amount, to about $30.7^\circ$, so refraction leaves the splitting unchanged, and it can be corrected for when the film density and the incidence angle are known. That shift and splitting nearly coincide is an accident of the chosen incidence angle; a steeper beam is shifted less. One measured position cannot determine phase fraction and strain together, and an uncorrected or poorly known angular offset adds a third unknown.

## What other reflections add

The group between 34 and 36 degrees is more informative. In the distance-sum patterns at about 10 nm, again ignoring maxima below 30 % of the highest, the unstrained orthorhombic phase has two maxima, at $34.23^\circ$ and $35.64^\circ$. The tetragonal phase has one, at $35.53^\circ$, but only just: its 002 and 110 lines separate into two maxima if $c$ is 0.516 nm instead of 0.513 nm (near $34.8^\circ$ and $35.6^\circ$) or if the crystallites are about 13 nm wide (near $35.0^\circ$ and $35.6^\circ$). The information lies in the position of the lower line rather than in the number of maxima. Electrode lines, texture or a mixture can obscure this difference.

The orthorhombic 110 line at $24.56^\circ$ is absent in the bulk tetragonal crystal. There it is 100 of the primitive cell: the metals contribute $1-1$, and the oxygens $1+1-1-1$. Integrated intensities in angle are proportional to $m|F|^2(1+\cos^22\theta)/(\sin^2\theta\cos\theta)$. The $\sin^2\theta$ comes from spreading the line over a sphere of area proportional to $q^2$, and the $\cos\theta$ from converting $q$ to angle. With $m=4$ for 110, the line has 3.4 % of the intensity of 111, so background can hide it.

A monoclinic phase also interferes. For oblique axes $\mathbf a_i$, write $\mathbf g=\sum_jc_j\mathbf a_j$ with $\mathbf g\cdot\mathbf a_i=h_i$. Then $\mathbf c=G^{-1}\mathbf h$, where $G_{ij}=\mathbf a_i\cdot\mathbf a_j$, and $1/d^2=\mathbf c^TG\mathbf c=\mathbf h^TG^{-1}\mathbf h$. A rough monoclinic cell with edges 0.512, 0.517 and 0.530 nm and angle $99.2^\circ$ has its 110 position at $24.61^\circ$, on top of the orthorhombic one. Its $\bar111$ and 111 positions, $28.34^\circ$ and $31.63^\circ$, lie more than one width from the disputed peak and can reveal that phase.

Even a secure orthorhombic cell is not a proof of polarity. Line positions depend on the cell edges and angles, whereas an inversion centre is a property of the atomic arrangement inside. Switchable polarization can be shown by an electrical measurement, provided that leakage and ordinary dielectric charge are separated from switched charge and that the polarization remains when the field returns to zero. The last condition matters here because a strong field can turn the tetragonal phase temporarily into the polar one, which also gives switched charge.

## The model beside a real film

The example resembles a capacitor film of hafnia-zirconia about 10 nm thick, but its cells are rough and its crystallites all have one size. An instrumental width of $0.25^\circ$, added in quadrature as for Gaussian lines, raises the total from $0.810^\circ$ to $0.848^\circ$ and favours merging. The K$\alpha_2$ component, at 0.15444 nm, lies $0.077^\circ$ higher. The stress of 2.4 GPa is large, though stresses of order 1 GPa are realistic in thin films; a smaller stress gives a proportionally smaller shift. The form-factor decrease with angle, thermal motion, absorption and stacking faults are left out, so the intensity ratios are less certain than the angles calculated for the chosen cells. The numerical output lists most of the values used here.

## Values computed for the example and the checks

```
wavelengths K-alpha-1, 2: 0.15406, 0.15444 nm
orthorhombic a, b, c: 0.524 0.501 0.505 nm
tetragonal a, c: 0.356, 0.513 nm; z = 0.20
oxygen neighbours of metal, ortho, tetra: 7, 8
spacing ortho 111, tetra 101: 0.29428, 0.29247 nm
2theta ortho 111, tetra 101: 30.349, 30.541 deg
splitting: 0.192 deg
line strength per volume, ortho/tetra: 0.869
Scherrer K of plane stack: 0.8859
crystallite size: 10.0 nm; width: 0.810 deg
splitting/width: 0.237
Gaussian: inflection/width 0.425
  one maximum at any fraction up to L = 17.9 nm
  equal peaks separate above L = 35.9 nm
Lorentzian: inflection/width 0.289
  one maximum at any fraction up to L = 12.2 nm
  equal peaks separate above L = 24.4 nm
plane stack: inflection/width 0.468
  one maximum at any fraction up to L = 19.8 nm
  equal peaks separate above L = 39.5 nm
Debye crystal size, ortho, tetra: 10.20, 10.13 nm
Debye peak, ortho, tetra: 30.349, 30.537 deg
Debye width, ortho, tetra: 0.769, 0.773 deg
equal-volume mixture peak: 30.448 deg
  weighted-mean prediction: 30.451 deg
  mixture width: 0.813 deg
mixture fitted by ortho alone: misfit 0.28 % of peak
  apparent strain -0.318 %, stretch 1.063
  apparent size 9.60 nm
mixture fitted by tetra alone: misfit 0.27 % of peak
  apparent strain 0.282 %, stretch 1.055
  apparent size 9.60 nm
ortho 110 position: 24.56 deg
  integrated intensity relative to 111: 3.38 %
  same from bulk distance sum: 3.37 %
  tetra, bulk distance sum: 0.006 %
  finite-crystal height, ortho, tetra: 4.31, 0.59 %
  ortho height at half the size: 5.62 %
ortho maxima, 34-36 group: 34.23 35.64 deg
tetra maxima, 34-36 group: 35.53 deg
monoclinic a, b, c: 0.512 0.517 0.530 nm; angle 99.2 deg
monoclinic -111, 111, 110: 28.34 31.63 24.61 deg
K-alpha-2 shift: 0.077 deg
incidence angle: 0.50 deg
refractive decrement: 2.31e-05
refraction shift: 0.187 deg
spacing change, ortho onto tetra: -0.614 %
tilt from film normal: 14.67 deg
Poisson ratio: 0.30; Young modulus: 200 GPa
in-plane tensile strain needed: 0.83 %
corresponding biaxial stress: 2.38 GPa
instrument width: 0.25 deg; total: 0.848 deg
```
